# Conductance of a One-Channel Contact Between Normal and Superconducting Electrodes: a program that tests the result

```python
"""Zero-bias, zero-temperature conductance of a one-channel normal/superconductor
contact:  G_NS = (4 e^2/h) T^2 / (2 - T)^2.
T    : normal-state transmission at the Fermi level (spin-degenerate channel)
R_he : probability that an incident electron returns as a hole
R_ee : probability that it returns as an electron
g    : conductance in units of G0 = 2 e^2/h, equal to 1 - R_ee + R_he
The formula is tested against a lattice Bogoliubov-de Gennes (BdG) calculation
(hopping = 1, lattice spacing = 1) and against an explicit sum over bounces.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def andreev_probability(T):
    return T**2 / (2 - T)**2


def conductance_at_energy(T, energy, smearing=1e-12):
    """g for energy and smearing in units of the gap, constant T."""
    eps = energy + 1j * smearing
    alpha = eps - 1j * np.sqrt(1 - eps**2)
    denominator = abs(1 - alpha**2 * (1 - T))**2
    r_he = abs(alpha)**2 * T**2 / denominator
    r_ee = (1 - T) * abs(1 - alpha**2)**2 / denominator
    return 1 - r_ee + r_he


def lattice_transmission(barrier, mu_left, mu_right):
    """Normal-state transmission, by recursion from the outgoing wave."""
    k_left, k_right = np.arccos(-mu_left / 2), np.arccos(-mu_right / 2)
    here, right = 1.0 + 0j, np.exp(1j * k_right)
    for v in barrier[::-1]:
        here, right = (v - mu_left) * here - right, here
    incident = (right - here * np.exp(-1j * k_left)) / (2j * np.sin(k_left))
    return np.sin(k_right) / (np.sin(k_left) * abs(incident)**2)


def lattice_bdg(barrier, mu_left, mu_right, gap, energy=0.0, smearing=0.0,
                hole_barrier=None):
    """Amplitude r_he and probabilities R_ee, R_he from BdG wave matching."""
    if hole_barrier is None:
        hole_barrier = barrier
    k_e = np.arccos(-(mu_left + energy) / 2)
    k_h = np.arccos(-(mu_left - energy) / 2)
    z = energy + 1j * smearing
    matrix = np.zeros((4, 4), complex)
    for column, sign in enumerate((1, -1)):
        xi = sign * np.sqrt(complex(z**2 - abs(gap)**2))
        half = -(xi + mu_right) / 2
        factor = half + np.sqrt(half**2 - 1)
        if abs(factor) > 1:
            factor = 1 / factor
        ratio = (z - xi) / gap
        u, u_right = 1.0 + 0j, factor
        v, v_right = ratio, ratio * factor
        for pot_e, pot_h in zip(barrier[::-1], hole_barrier[::-1]):
            u, u_right = (pot_e - mu_left - energy) * u - u_right, u
            v, v_right = (pot_h - mu_left + energy) * v - v_right, v
        matrix[:, column] = [u, u_right, v, v_right]
    matrix[:, 2] = [-1, -np.exp(-1j * k_e), 0, 0]
    matrix[:, 3] = [0, 0, -1, -np.exp(1j * k_h)]
    source = np.array([1, np.exp(1j * k_e), 0, 0])
    solution = np.linalg.solve(matrix, source)
    r_ee, r_he = solution[2], solution[3]
    return r_he, abs(r_ee)**2, abs(r_he)**2 * np.sin(k_h) / np.sin(k_e)


rng = np.random.default_rng(7)

# Andreev phase at a clean interface: r_he = -i exp(-i phi)
phi = 0.7
clean, _, _ = lattice_bdg(np.zeros(3), -1.0, -1.0, 1e-5 * np.exp(1j * phi))
phase_error = abs(clean + 1j * np.exp(-1j * phi))
assert phase_error < 1e-4

# Explicit bounce sum, random unitary matrices without time-reversal symmetry
bounce_error = 0.0
for _ in range(30):
    s, _ = np.linalg.qr(rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2)))
    toward, hole_out, electron_out = s[1, 0], 0j, s[0, 0]
    while abs(toward) > 1e-14:
        hole = -1j * np.exp(-1j * phi) * toward
        hole_out += np.conj(s[0, 1]) * hole
        back = -1j * np.exp(1j * phi) * np.conj(s[1, 1]) * hole
        electron_out += s[0, 1] * back
        toward = s[1, 1] * back
    T = abs(s[1, 0])**2
    bounce_error = max(bounce_error,
                       abs(abs(hole_out)**2 - andreev_probability(T)),
                       abs(abs(electron_out)**2 - 4 * (1 - T) / (2 - T)**2))
assert bounce_error < 1e-10

# Lattice BdG with random barriers and unequal electrodes
MU_N, MU_S = -0.7, -1.1
barriers = [rng.uniform(-1.2, 1.2, 4) for _ in range(25)]
errors = {}
for gap in (1e-2, 1e-4):
    deviations = []
    for barrier in barriers:
        T = lattice_transmission(barrier, MU_N, MU_S)
        _, R_ee, R_he = lattice_bdg(barrier, MU_N, MU_S, gap)
        assert abs(R_ee + R_he - 1) < 1e-8
        deviations.append(abs(R_he - andreev_probability(T)))
    errors[gap] = max(deviations)
assert errors[1e-4] < 2e-3
assert errors[1e-4] < errors[1e-2] / 20

# Finite energy, above and below the gap, and smeared gap
small_gap, energy_error = 1e-6, 0.0
for barrier in barriers:
    T = lattice_transmission(barrier, MU_N, MU_S)
    for eps, gamma in ((0.6, 1e-6), (2.0, 1e-6), (0.0, 0.01)):
        _, R_ee, R_he = lattice_bdg(barrier, MU_N, MU_S, small_gap,
                                    eps * small_gap, gamma * small_gap)
        energy_error = max(energy_error, abs(
            1 - R_ee + R_he - conductance_at_energy(T, eps, gamma)))
assert energy_error < 1e-4

# Spin condition: opposite barriers for the two spins, equal transmissions
site = np.array([1.5])
z_bar = site[0] / (2 * np.sin(np.arccos(0.5)))
T_up = lattice_transmission(site, -1.0, -1.0)
T_down = lattice_transmission(-site, -1.0, -1.0)
assert abs(T_up - T_down) < 1e-12 and abs(T_up - 1 / (1 + z_bar**2)) < 1e-12
_, _, R_same = lattice_bdg(site, -1.0, -1.0, 1e-5)
_, _, R_opposite = lattice_bdg(site, -1.0, -1.0, 1e-5, hole_barrier=-site)
assert abs(R_same - 1 / (1 + 2 * z_bar**2)**2) < 1e-4
assert abs(R_opposite - 1 / (1 + 4 * z_bar**4)) < 1e-4
assert abs(R_opposite - R_same) > 0.05

print("TESTS (dimensionless)")
print(f"clean-interface amplitude error      {phase_error:.1e}")
print(f"bounce sum, largest error            {bounce_error:.1e}")
print(f"lattice error, gap/hopping = 1e-2    {errors[1e-2]:.1e}")
print(f"lattice error, gap/hopping = 1e-4    {errors[1e-4]:.1e}")
print(f"finite-energy formula, largest error {energy_error:.1e}")
for barrier in barriers[:4]:
    T = lattice_transmission(barrier, MU_N, MU_S)
    _, _, R_he = lattice_bdg(barrier, MU_N, MU_S, 1e-4)
    print(f"T = {T:.4f}: R_he lattice {R_he:.5f}, "
          f"formula {andreev_probability(T):.5f}")
print(f"spin test: T = {T_up:.4f}, R_he same barrier {R_same:.4f}, "
      f"opposite {R_opposite:.4f}")

# Worked example: one-channel filament on a superconducting vanadium electrode
G0 = 2 * const.e**2 / const.h
gap_meV, temperature, bias_uV, read_V = 0.8, 0.3, 50.0, 0.1
gap_J = gap_meV * 1e-3 * const.e
tau = const.k * temperature / gap_J
bias_ratio = bias_uV * 1e-3 / gap_meV
read_ratio = read_V * 1e3 / gap_meV
smear = 0.01
T_equal = 3 - np.sqrt(5)
assert abs(2 * andreev_probability(T_equal) - T_equal) < 1e-12


def thermal_conductance(T):
    def integrand(eps):
        return (conductance_at_energy(T, eps)
                / (4 * tau * np.cosh(eps / (2 * tau))**2))
    return 2 * sum(quad(integrand, a, b, limit=200)[0]
                   for a, b in ((0, 0.5), (0.5, 1), (1, 1.5)))


def mean_conductance(T, top):
    return sum(quad(lambda eps: conductance_at_energy(T, eps), a, b,
                    limit=300)[0] for a, b in ((0, 1), (1, 2), (2, top))) / top


print("EXAMPLE INPUTS (rough typical values)")
print(f"gap {gap_meV} meV, temperature {temperature} K, small bias {bias_uV} uV")
print(f"weak-coupling critical temperature   {gap_J / const.k / 1.764:.1f} K")
print(f"G0 = 2e^2/h                          {G0 * 1e6:.3f} uS")
print(f"T where G_NS = G_N                   {T_equal:.4f}")
normal, superconducting = {}, {}
for name, T in (("formed", 0.8), ("ruptured", 0.02)):
    g_ns = 2 * andreev_probability(T)
    normal[name], superconducting[name] = T * G0, g_ns * G0
    root = np.sqrt(g_ns / 2)
    assert abs(2 * root / (1 + root) - T) < 1e-12
    thermal_shift = thermal_conductance(T) / g_ns - 1
    curvature = 4 * (1 - T) / (2 - T)**2
    sommerfeld = curvature * np.pi**2 / 3 * tau**2
    assert abs(thermal_shift / sommerfeld - 1) < 0.05
    bias_shift = conductance_at_energy(T, bias_ratio) / g_ns - 1
    smear_shift = conductance_at_energy(T, 0.0, smear) / g_ns - 1
    read_mean = mean_conductance(T, read_ratio)
    print(f"{name.upper()} STATE, T = {T}")
    print(f"  R_he                               {g_ns / 2:.4e}")
    print(f"  G_N                                {T * G0 * 1e6:.4f} uS")
    print(f"  G_NS                               {g_ns * G0 * 1e6:.5f} uS")
    print(f"  G_NS / G_N                         {g_ns / T:.5f}")
    print(f"  change of G_NS from temperature    {100 * thermal_shift:.3f} %")
    print(f"  change of dI/dV from small bias    {100 * bias_shift:.3f} %")
    print(f"  change from 1 % gap smearing       {100 * smear_shift:.2f} %")
    print(f"  I/V at {read_V} V                       {read_mean * G0 * 1e6:.4f} uS")

print("COMPARISON AND NEGLECTED EFFECTS")
print(f"on/off ratio, normal                 "
      f"{normal['formed'] / normal['ruptured']:.1f}")
print(f"on/off ratio, superconducting        "
      f"{superconducting['formed'] / superconducting['ruptured']:.0f}")
two_channels = 2 * 2 * andreev_probability(0.4) * G0
print(f"G_NS if two channels have T = 0.4    {two_channels * 1e6:.3f} uS")
fermi_eV, length_nm, speed, ohms = 5.0, 5.0, 2e5, 100.0
print(f"gap / Fermi energy ({fermi_eV} eV)          "
      f"{gap_meV * 1e-3 / fermi_eV:.1e}")
dephasing = (2 * bias_uV * 1e-6 * const.e * length_nm * 1e-9
             / (const.hbar * speed))
print(f"electron-hole phase, {length_nm} nm, {speed:.0e} m/s  {dephasing:.1e} rad")
print(f"series {ohms:.0f} ohm times formed G_NS     "
      f"{100 * ohms * superconducting['formed']:.2f} %")
print(f"pair-tunnelling exponent 8 Z e^2/h, Z = {ohms:.0f} ohm  "
      f"{8 * ohms * const.e**2 / const.h:.4f}")
print("OK")
```

It prints:

```
TESTS (dimensionless)
clean-interface amplitude error      2.2e-11
bounce sum, largest error            9.0e-15
lattice error, gap/hopping = 1e-2    5.4e-03
lattice error, gap/hopping = 1e-4    5.4e-05
finite-energy formula, largest error 3.3e-06
T = 0.3618: R_he lattice 0.04878, formula 0.04878
T = 0.8243: R_he lattice 0.49149, formula 0.49154
T = 0.8437: R_he lattice 0.53243, formula 0.53242
T = 0.6315: R_he lattice 0.21296, formula 0.21294
spin test: T = 0.5714, R_he same barrier 0.1600, opposite 0.3077
EXAMPLE INPUTS (rough typical values)
gap 0.8 meV, temperature 0.3 K, small bias 50.0 uV
weak-coupling critical temperature   5.3 K
G0 = 2e^2/h                          77.481 uS
T where G_NS = G_N                   0.7639
FORMED STATE, T = 0.8
  R_he                               4.4444e-01
  G_N                                61.9847 uS
  G_NS                               68.87193 uS
  G_NS / G_N                         1.11111
  change of G_NS from temperature    0.192 %
  change of dI/dV from small bias    0.217 %
  change from 1 % gap smearing       0.16 %
  I/V at 0.1 V                       62.4062 uS
RUPTURED STATE, T = 0.02
  R_he                               1.0203e-04
  G_N                                1.5496 uS
  G_NS                               0.01581 uS
  G_NS / G_N                         0.01020
  change of G_NS from temperature    0.349 %
  change of dI/dV from small bias    0.392 %
  change from 1 % gap smearing       98.95 %
  I/V at 0.1 V                       1.5497 uS
COMPARISON AND NEGLECTED EFFECTS
on/off ratio, normal                 40.0
on/off ratio, superconducting        4356
G_NS if two channels have T = 0.4    19.370 uS
gap / Fermi energy (5.0 eV)          1.6e-04
electron-hole phase, 5.0 nm, 2e+05 m/s  3.8e-03 rad
series 100 ohm times formed G_NS     0.69 %
pair-tunnelling exponent 8 Z e^2/h, Z = 100 ohm  0.0310
OK
```
